# How Far Apart Must Hafnium–Oxygen Shells Be for EXAFS to Resolve Them?: a program that tests the result

```python
# Result under test: for EXAFS data on kmin..kmax, the transform of two equal
# shells, split by delta, first shows a central dip when delta reaches roughly
# pi/(2*(kmax-kmin)) (half-turn estimate). The dip can vanish again at larger
# delta, so this is an onset and not a condition for every larger splitting.
# k: photoelectron wavenumber (1/angstrom); delta: difference of distances;
# u: transform distance measured from the mean distance of the two shells;
# sigma2: variance of a distance; weight: non-negative amplitude on the k grid.
# Each shell is represented by its phase-corrected complex signal exp(2ikR).
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize

KMIN, KMAX = 3.0, 12.0
SIGMA2, MEAN_FREE_PATH = 0.005, 8.0      # rough typical values
EDGE_GAP_EV = 1200.0                     # rough Hf L3 to L2 gap
MONO = ((3, 2.08), (4, 2.19))            # rough (number, distance)
TETRA = ((4, 2.08), (4, 2.36))


def make_grid(kmin, kmax, n=901):
    k = np.linspace(kmin, kmax, n)
    dk = np.full(n, k[1] - k[0])
    dk[[0, -1]] *= 0.5
    return k, dk


k, dk = make_grid(KMIN, KMAX)
width = KMAX - KMIN
half_turn = np.pi / (2 * width)
node_limit = np.pi / (2 * KMAX)
flat = np.ones_like(k)
damped = np.exp(-2 * k**2 * SIGMA2)
hann = np.sin(np.pi * (k - KMIN) / width)**2


def dip_criterion(delta, k, dk, weight):
    """Positive when the transform magnitude has a minimum at u = 0."""
    env = weight * np.cos(k * delta) * dk
    m0, m1, m2 = env.sum(), (k * env).sum(), (k**2 * env).sum()
    return m1**2 - m0 * m2


def dip_onset(k, dk, weight):
    grid = np.arange(0.02, 0.6, 0.002)
    vals = [dip_criterion(d, k, dk, weight) for d in grid]
    i = next(j for j, v in enumerate(vals) if v > 0)
    assert i > 0
    return brentq(dip_criterion, grid[i - 1], grid[i], args=(k, dk, weight))


# Relative phase and beat node, from the two separate signals
first = np.exp(2j * k * 2.10)
second = np.exp(2j * k * (2.10 + half_turn))
phase = np.unwrap(np.angle(second * first.conj()))
phase_change = phase[-1] - phase[0]
assert abs(phase_change - np.pi) < 1e-9
node_k = k[np.argmin(abs(first + second))]
assert abs(node_k - width) < 0.011       # grid step is 0.01

# Overlap of the two signals, by quadrature


def overlap(delta):
    return abs((np.exp(2j * k * delta) * dk).sum()) / width


assert abs(overlap(half_turn) - 2 / np.pi) < 1e-4
assert overlap(2 * half_turn) < 1e-4

# No central dip without a beat node, for random non-negative weights
rng = np.random.default_rng(1)
for _ in range(300):
    w = rng.random(k.size)**rng.integers(1, 30)
    d = node_limit * rng.uniform(0.05, 0.999)
    assert dip_criterion(d, k, dk, w) <= 0

# Onset of the dip: moment formula against the transform itself
onset_flat = dip_onset(k, dk, flat)


def direct_difference(delta, u=0.003):
    pair = np.exp(1j * k * delta) + np.exp(-1j * k * delta)
    side = abs((pair * np.exp(-2j * k * u) * dk).sum())
    return side**2 - abs((pair * dk).sum())**2


onset_direct = brentq(direct_difference, node_limit, 0.19)
assert abs(onset_direct - onset_flat) < 5e-4
assert node_limit < onset_flat < half_turn
onset_damped = dip_onset(k, dk, damped)
onset_hann = dip_onset(k, dk, hann)
assert onset_damped > onset_flat

# Maxima of the transform magnitude close to the mean distance
u_axis = np.linspace(-0.30, 0.30, 601)
kernel = np.exp(-2j * np.outer(u_axis, k)) * dk


def peaks(amp1, amp2, delta, weight):
    """Return dip depth below the lower maximum and separation of maxima."""
    sig = amp1 * np.exp(-1j * k * delta) + amp2 * np.exp(1j * k * delta)
    mag = abs(kernel @ (weight * sig))
    inner = (mag[1:-1] > mag[:-2]) & (mag[1:-1] > mag[2:])
    idx = np.where(inner)[0] + 1
    if len(idx) < 2:
        return 0.0, 0.0
    a, b = sorted(idx[np.argsort(mag[idx])[-2:]])
    depth = 1 - mag[a:b + 1].min() / min(mag[a], mag[b])
    return depth, u_axis[b] - u_axis[a]


depth_equal, apparent = peaks(1, 1, half_turn, flat)
assert depth_equal > 0
depth_34, _ = peaks(3, 4, half_turn, flat)
onset_34 = next(d for d in np.arange(0.10, 0.40, 0.001)
                if peaks(3, 4, d, flat)[0] > 0)


def material(shells):
    (n1, r1), (n2, r2) = shells
    a1 = n1 / r1**2 * np.exp(-2 * r1 / MEAN_FREE_PATH)
    a2 = n2 / r2**2 * np.exp(-2 * r2 / MEAN_FREE_PATH)
    return (r2 - r1, a2 / a1) + peaks(a1, a2, r2 - r1, damped)


mono, tetra = material(MONO), material(TETRA)
assert mono[2] == 0 and tetra[2] > 0

# Best single shell: free amplitude, distance and variance


def single_shell_fit(delta):
    target = damped * np.cos(k * delta)

    def lost_power(p):
        model = damped * np.exp(-2 * k**2 * p[1] * delta**2 / 4
                                + 2j * k * p[0] * delta)
        proj = max((target * model.real * dk).sum(), 0.0)
        norm = (target**2 * dk).sum() * (abs(model)**2 * dk).sum()
        return 1 - proj**2 / norm

    options = dict(xatol=1e-7, fatol=1e-15, maxiter=2000)
    fits = [minimize(lost_power, s, method="Nelder-Mead", options=options)
            for s in ([0.0, 1.0], [0.5, 0.5], [0.5, 0.1])]
    best = min(fits, key=lambda f: f.fun)
    return np.sqrt(max(best.fun, 0.0)), best.x[1] * delta**2 / 4


_, small_var = single_shell_fit(0.03)
assert abs(small_var / (0.03**2 / 4) - 1) < 0.06   # next order in k*delta
miss_mono, var_mono = single_shell_fit(mono[0])
miss_half, var_half = single_shell_fit(half_turn)
miss_tetra, _ = single_shell_fit(tetra[0])
assert miss_mono < miss_half

# Mirror term of a real sine signal, at the mean distance
r_mean = 2.15
pair = 2 * np.cos(k * half_turn)
mirror = (abs((pair * np.exp(-4j * k * r_mean) * dk).sum())
          / abs((pair * dk).sum()))

# Energy scale and the cap set by the next edge
ev_per_k2 = const.hbar**2 * 1e20 / (2 * const.m_e * const.e)
k_cap = np.sqrt(EDGE_GAP_EV / ev_per_k2)
best_split = np.pi / (2 * (k_cap - KMIN))
bohr = const.physical_constants["Bohr radius"][0] * 1e10


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("kmin", KMIN, "1/angstrom", 1)
show("kmax", KMAX, "1/angstrom", 1)
show("window width", width, "1/angstrom", 1)
show("energy above edge at kmin", ev_per_k2 * KMIN**2, "eV", 1)
show("energy above edge at kmax", ev_per_k2 * KMAX**2, "eV", 1)
show("half-turn splitting", half_turn, "angstrom", 4)
show("half-turn splitting", half_turn / bohr, "bohr", 3)
show("relative phase change there", phase_change, "rad", 4)
show("beat node there", node_k, "1/angstrom", 2)
show("smallest splitting with a node", node_limit, "angstrom", 4)
show("signal overlap at half-turn splitting", overlap(half_turn))
show("splitting of zero overlap", 2 * half_turn, "angstrom", 4)
show("dip onset, flat weight", onset_flat, "angstrom", 4)
show("dip onset, direct transform", onset_direct, "angstrom", 4)
show("dip onset, with disorder damping", onset_damped, "angstrom", 4)
show("dip onset, Hann window", onset_hann, "angstrom", 4)
show("dip onset, amplitudes 3:4, flat", onset_34, "angstrom", 3)
for top in (9.0, 16.0):
    kk, dd = make_grid(KMIN, top)
    on = dip_onset(kk, dd, np.ones_like(kk))
    ht = np.pi / (2 * (top - KMIN))
    print(f"window 3 to {top:.0f} 1/angstrom: half-turn {ht:.4f}, "
          f"dip onset {on:.4f} angstrom")
show("dip depth at half-turn, equal, flat", 100 * depth_equal, "%", 1)
show("apparent peak separation there", apparent, "angstrom", 3)
show("dip depth at half-turn, 3:4, flat", 100 * depth_34, "%", 1)
show("mirror term / main term there", 100 * mirror, "%", 1)
show("rough sigma2", SIGMA2, "angstrom^2", 4)
show("rough mean free path", MEAN_FREE_PATH, "angstrom", 1)
show("damping factor at kmin", damped[0])
show("damping factor at kmax", damped[-1])
for name, shells, res in (("monoclinic-like", MONO, mono),
                          ("tetragonal-like", TETRA, tetra)):
    (n1, r1), (n2, r2) = shells
    print(f"{name}: {n1} O at {r1:.2f}, {n2} O at {r2:.2f} angstrom")
    show("  splitting", res[0], "angstrom", 2)
    show("  amplitude ratio far/near", res[1])
    show("  dip depth", 100 * res[2], "%", 1)
    if res[2] > 0:
        show("  apparent peak separation", res[3], "angstrom", 3)
print("single-shell fit to two equal damped shells:")
show("  rms misfit, monoclinic-like split", 100 * miss_mono, "%", 2)
show("  extra variance fitted", var_mono, "angstrom^2", 5)
show("  delta^2/4 for that split", mono[0]**2 / 4, "angstrom^2", 5)
show("  rms misfit, half-turn split", 100 * miss_half, "%", 2)
show("  extra variance fitted", var_half, "angstrom^2", 5)
show("  rms misfit, tetragonal-like split", 100 * miss_tetra, "%", 2)
show("rough L3-L2 gap", EDGE_GAP_EV, "eV", 0)
show("largest k before next edge", k_cap, "1/angstrom", 2)
show("half-turn splitting with that kmax", best_split, "angstrom", 3)
show("half-turn estimate of kmax for monoclinic-like split",
     KMIN + np.pi / (2 * mono[0]), "1/angstrom", 2)
print("checks complete")
```

It prints:

```
kmin: 3.0 1/angstrom
kmax: 12.0 1/angstrom
window width: 9.0 1/angstrom
energy above edge at kmin: 34.3 eV
energy above edge at kmax: 548.6 eV
half-turn splitting: 0.1745 angstrom
half-turn splitting: 0.330 bohr
relative phase change there: 3.1416 rad
beat node there: 9.00 1/angstrom
smallest splitting with a node: 0.1309 angstrom
signal overlap at half-turn splitting: 0.637
splitting of zero overlap: 0.3491 angstrom
dip onset, flat weight: 0.1551 angstrom
dip onset, direct transform: 0.1551 angstrom
dip onset, with disorder damping: 0.1635 angstrom
dip onset, Hann window: 0.1718 angstrom
dip onset, amplitudes 3:4, flat: 0.164 angstrom
window 3 to 9 1/angstrom: half-turn 0.2618, dip onset 0.2028 angstrom
window 3 to 16 1/angstrom: half-turn 0.1208, dip onset 0.1181 angstrom
dip depth at half-turn, equal, flat: 30.3 %
apparent peak separation there: 0.414 angstrom
dip depth at half-turn, 3:4, flat: 21.8 %
mirror term / main term there: 4.3 %
rough sigma2: 0.0050 angstrom^2
rough mean free path: 8.0 angstrom
damping factor at kmin: 0.914
damping factor at kmax: 0.237
monoclinic-like: 3 O at 2.08, 4 O at 2.19 angstrom
  splitting: 0.11 angstrom
  amplitude ratio far/near: 1.170
  dip depth: 0.0 %
tetragonal-like: 4 O at 2.08, 4 O at 2.36 angstrom
  splitting: 0.28 angstrom
  amplitude ratio far/near: 0.724
  dip depth: 45.7 %
  apparent peak separation: 0.467 angstrom
single-shell fit to two equal damped shells:
  rms misfit, monoclinic-like split: 1.86 %
  extra variance fitted: 0.00391 angstrom^2
  delta^2/4 for that split: 0.00302 angstrom^2
  rms misfit, half-turn split: 17.78 %
  extra variance fitted: 0.01402 angstrom^2
  rms misfit, tetragonal-like split: 73.29 %
rough L3-L2 gap: 1200 eV
largest k before next edge: 17.75 1/angstrom
half-turn splitting with that kmax: 0.107 angstrom
half-turn estimate of kmax for monoclinic-like split: 17.28 1/angstrom
checks complete
```
